# Energy drift from extrapolated SCF guesses in Born-Oppenheimer molecular dynamics, part 2

In Born-Oppenheimer dynamics, stopping the self-consistent-field (SCF) cycle after $m$ iterations from a guess extrapolated from earlier steps makes the energy drift. The question now: is the memory to blame, or the loose convergence itself?

For nuclear coordinate $x$ (mass $M$, velocity $v$) and electronic variable $q$, in atomic units,

$$E(x,q)=\tfrac12k_0x^2+\tfrac12aq^2-gxq,\qquad a>0 .$$

Self-consistency gives $q^*=gx/a$. With $\delta q=q-q^*$, $\kappa=g^2/a$ and $k=k_0-\kappa$, the fixed-$q$ force is $F=-kx+g\,\delta q$. One iteration multiplies the SCF error by $\lambda$; $r=\lambda^m$, $\rho=r/(1-r)$.

With time step $h$, guess $\sum_{j\ge1}c_jq_{n-j}$, $\sum_jc_j=1$ and $P(z)=\sum_jc_jz^{-j}$, a mode $x_n\propto z^n$ has $q_n=H(z)\,q_n^*$ and

$$H=\frac{1-r}{1-rP},\qquad H-1=\frac{r(P-1)}{1-rP},\qquad g\,\delta q_n=\kappa(H-1)\,x_n .$$

The Verlet step gives the characteristic equation

$$z-2+\frac1z=-\frac{h^2}{M}\big[k-\kappa(H(z)-1)\big].$$

With $z=e^{i\theta-\eta}$, its real part (the "real equation") is $2-2\cos\theta\cosh\eta=\frac{h^2}{M}\big[k-\kappa\operatorname{Re}(H-1)\big]$; for small steps $\theta\approx\omega h$, $\omega^2=k/M$. Energy goes as $e^{-\gamma t}$. For weak force error, the "formula" is

$$\gamma=-\frac{h\kappa}{M}\,\frac{\operatorname{Im}H(e^{i\theta})}{\sin\theta}=\frac{h\kappa}{M}\,\frac{r(1-r)}{|1-rP|^2}\,\frac{\sum_jc_j\sin j\theta}{\sin\theta},$$

and the exact rate is this times $1-h^2\kappa\operatorname{Re}H'/(2M\sin\theta)$ to leading order, $H'=dH/d\theta$.

At small $\theta$, $\gamma\to(\kappa h\rho/M)f$, $f=-\operatorname{Im}P/\sin\theta$. Polynomial guesses through $K$ points have $P=1-(1-z^{-1})^K$ and

$$f_1=1,\qquad f_2\to\theta^2,\qquad f_3\to-\theta^2,\qquad f_4\to-2\theta^4.$$

The always stable predictor-corrector (ASPC) guess, $c=(\frac52,-2,\frac12)$, has $f\to\theta^4/2$. Negative $r$ reverses these signs. $K=1$ (previous step) gives lag $\tau=h\rho$ and drag $-\kappa\tau v$; $K=2$ adds mass $\kappa\rho h^2$.

Steady response requires all roots of $1-rP(z)=0$ to have $|z|<1$. For $0<r<1$, $K\le2$ is stable, $K=3$ needs $r<1/2$, $K=4$ needs $r<1/5$; for $r<0$, $|r|<1/(2^K-1)$. ASPC needs $-\frac15<r<1$.

Reversibility at every frequency requires $\operatorname{Im}H=0$ for all $\theta$, impossible at $r\neq0$ for guesses obeying the sum rule with finite $\sum|c_j|$.

**A.** Two controls keep $r$ and remove the drift. Start every SCF from the fixed guess $q=0$. Then $P=0$, $H=1-r$ is real, and $F=-(k+r\kappa)x$ depends on $x$ alone. With one coordinate such a force is the derivative of a potential, so the frequency is wrong and nothing drifts. With several coordinates and a nonlinear SCF the force still depends on the positions alone and the scheme stays reversible, but the force need not be a gradient, and this argument for a conserved energy no longer applies.

The second is time-reversible Born-Oppenheimer dynamics, a case of the extended-Lagrangian scheme. The guess is an auxiliary variable $p_n$ with $p_{n+1}=2q_n-p_{n-1}$ and $q_n=(1-r)q_n^*+rp_n$. On a mode $(z+1/z)\,p=2q$, so $P=2/(z+1/z)=1/\cos\theta$, which is real and equals 1 at $\theta=0$. It uses only the past, but

$$\frac{2}{z+1/z}=\frac{2z^{-1}}{1+z^{-2}}=2z^{-1}-2z^{-3}+2z^{-5}-\dots$$

has coefficients that never decay, so the summability needed above fails. The price appears in the error modes: $1-rP=0$ gives $z+1/z=2r$, whose roots lie on the circle at $\cos\theta=r$ for $|r|<1$. Noise put into $p$ is not damped, and $H=(1-r)\cos\theta/(\cos\theta-r)$ has a pole at that mode. Near the pole $H$ stays real, so no drift appears, but $\operatorname{Re}(H-1)$ is large and the nuclear frequency is strongly shifted. The control is therefore meant for nuclear frequencies well away from it.

**Q.** Give me numbers, on something with a real SCF cycle.

**A.** Take two sites and two electrons of opposite spin in the orbital $(u_1,u_2)$, in mean field, with round model parameters. The charge imbalance is $q=2(u_1^2-u_2^2)$ and $E=-4tu_1u_2+\frac12Uq^2-gxq+\frac12k_0x^2$, where $t$ now denotes the hopping. Normalization gives $4u_1^2u_2^2=1-q^2/4$, so the hopping energy is $-2t\sqrt{1-q^2/4}\approx-2t+tq^2/4$ and $a=t/2+U$. The mean-field Hamiltonian is $\Delta\sigma_z-t\sigma_x$ with $\Delta=Uq-gx$, and its lower state has $\langle\sigma_z\rangle=-\Delta/\sqrt{\Delta^2+t^2}$. Thus $q_{\rm out}=-2\Delta/\sqrt{\Delta^2+t^2}$. Linear mixing, $q\leftarrow q+\beta(q_{\rm out}-q)$, has $\lambda=1+\beta(\partial q_{\rm out}/\partial q-1)=1-\beta(1+2U/t)$ at $\Delta=0$.

Choose $t=2$ eV, $U=1$ eV, $g=4$ eV/Å, $k_0=28$ eV/Å$^2$, $M=10$ u, $h=1$ fs, $\beta=0.25$, $m=3$, amplitude $0.05$ Å. Then $a=1+1=2$ eV, $\kappa=16/2=8$ eV/Å$^2$, $k=20$ eV/Å$^2$, $\lambda=1-0.25\times2=0.5$, $r=0.125$, $\rho=0.125/0.875=0.14286$ and $\tau=0.143$ fs. With $1$ eV/(Å$^2$ u) $=9.6485\times10^{-3}$ fs$^{-2}$,

$$\theta^2=\frac{20\times9.6485\times10^{-3}}{10}=0.019297,\qquad \theta=0.1389,\qquad \theta^4=3.724\times10^{-4},$$

a period of $45.2$ fs, and

$$\frac{\kappa h\rho}{M}=\frac{8\times0.14286\times9.6485\times10^{-3}}{10}\ \text{fs}^{-1}=1.1027\ \text{ps}^{-1}.$$

The small-$\theta$ rates are this number times $f$, for example $1.1027\times0.019297=0.02128$ ps$^{-1}$ for $K=2$ and $-2\times1.1027\times3.724\times10^{-4}=-8.21\times10^{-4}$ ps$^{-1}$ for $K=4$. All five predictors are inside their stability ranges at $r=0.125$. The table gives $\gamma$ in ps$^{-1}$ from the small-$\theta$ law, from the full formula, from the eigenvalue of the linearized one-step map, and from a fit of $\ln E$ along a trajectory with the nonlinear SCF map.

| guess | small $\theta$ | formula | eigenvalue | run |
|---|---|---|---|---|
| $K=1$ | 1.1027 | 1.0992 | 1.1000 | 1.1003 |
| $K=2$, $10^{-2}$ | 2.128 | 2.137 | 2.135 | 2.137 |
| $K=3$, $10^{-2}$ | −2.128 | −2.087 | −2.087 | −2.091 |
| $K=4$, $10^{-4}$ | −8.212 | −8.133 | −8.133 | −8.146 |
| ASPC, $10^{-4}$ | 2.053 | 2.057 | 2.055 | 2.058 |

The differences between the first three columns follow from the expressions above; the run column also contains an anharmonic part, discussed in the last answer. For $K=1$, $1-2r\cos\theta+r^2\approx(1-r)^2+r\theta^2$, and $r\theta^2/(1-r)^2=0.125\times0.0193/0.875^2=0.0032$ lowers $1.1027$ to $1.0992$. For $K=3$, $f_3=-4\sin^2(\theta/2)\cos(3\theta/2)/\cos(\theta/2)$, where $4\sin^2(\theta/2)\approx(\omega h)^2$ by the real equation and the cosine ratio is $2\cos\theta-1\approx1-\theta^2$, a reduction of $1.9\%$ relative to the small-$\theta$ value. For $K=2$, $\operatorname{Re}H\approx1+\rho\theta^2$ gives $\operatorname{Re}H'=2\rho\theta$, so the exact rate lies below the formula by the fraction $\kappa\rho h^2/M$. This is the added mass, $0.0110$ u, over $10$ u, or $0.11\%$, as seen between the formula value $0.021372$ and the eigenvalue $0.021349$ ps$^{-1}$.

The starting energy is $E_0=\frac12\times20\times0.05^2$ eV $=25$ meV, and $E_0/k_B=290$ K for this single oscillator. The initial drift $-\gamma E_0$ is $-27.5$ meV/ps ($-319$ K/ps) for $K=1$, $-0.534$ meV/ps ($-6.2$ K/ps) for $K=2$, $+0.522$ meV/ps ($+6.1$ K/ps) for $K=3$, $+0.0203$ meV/ps ($+0.24$ K/ps) for $K=4$, and $-0.0051$ meV/ps ($-0.060$ K/ps) for ASPC. The numerical check below asserts the agreement of formula and eigenvalue to $0.2\%$, of formula and nonlinear run to $1\%$, the power balance for $K=1,2,3$, and the stability limits on both sides.

**Q.** How much do more iterations buy?

**A.** For small $r$, $\gamma\propto\rho\approx\lambda^m$, so each iteration here about halves the rate. For $K=2$, $m=6$ gives $r=1.56\times10^{-2}$ and $\gamma=2.37\times10^{-3}$ ps$^{-1}$, and $m=10$ gives $r=9.77\times10^{-4}$ and $\gamma=1.46\times10^{-4}$ ps$^{-1}$. The ASPC predictor reaches $2.06\times10^{-4}$ ps$^{-1}$ with three iterations. For $\lambda>0$, as here, the drift keeps its sign, and it shrinks with each iteration wherever the small-$\theta$ law $\gamma\propto\rho$ holds; for $K=1$ the factor $r(1-r)/[(1-r)^2+r\theta^2]$ peaks near $\rho\theta=1$, so with $\lambda$ close to 1 the first iterations can raise the rate. For $\lambda<0$ the sign alternates with $m$, and since $\rho=r/(1-r)$ is larger in size for $r>0$ than for $r<0$, the step from odd $m$ to $m+1$ lowers $|\rho|$ only if $|\lambda|+2|\lambda|^{m+1}<1$, which holds for all $m$ when $|\lambda|<\frac12$. For $\lambda=-0.8$, $\rho$ goes from $-0.44$ at $m=1$ to $+1.78$ at $m=2$. For $\kappa\neq0$ and a frequency at which $\operatorname{Im}P\neq0$, the drift vanishes only at $r=0$.

**Q.** If I reverse the velocities, what should I see?

**A.** Run forward for a time $T$, exchange the roles of $x_{n+1}$ and $x_{n-1}$, supply the later values of $q$ as the history, and run for $T$ again. A reversible scheme retraces its path. An extrapolated scheme does not, because the return leg is itself an ordinary run with the same $\gamma$: the energy changes by $e^{-\gamma T}$ on each leg and by $e^{-2\gamma T}$ in all. For $T=5$ ps and $K=2$, $-2\times0.021349\times5=-0.2135$, and the linearized run gives $-0.2134$ for the logarithm of the energy ratio. For $K=3$ both give $+0.2087$, a gain on both legs. The amplitude changes by the square root of the energy ratio, so the $K=2$ path should miss by about $0.05\,(1-e^{-0.107})$ Å $\approx5\times10^{-3}$ Å, and the nonlinear run misses by $5.0\times10^{-3}$ Å. The converged, fixed-guess and time-reversible runs retrace to about $10^{-15}$ Å, the level of rounding. The fitted rates of the two controls, $7\times10^{-8}$ and $-1\times10^{-9}$ ps$^{-1}$, are far below every entry in the table, and the eigenvalues of their linear maps are tested to have unit modulus. The fixed guess stiffens $k$ to $20+0.125\times8=21$ eV/Å$^2$.

**Q.** A real density has many modes. Does one $r$ mean anything?

**A.** Each mode has its own. Let $E=\frac12k_0x^2+\frac12\mathbf q^TB\mathbf q-x\,\mathbf G\cdot\mathbf q$ with $B$ symmetric and positive, iterated as $\mathbf q\leftarrow\mathbf q-\beta(B\mathbf q-\mathbf Gx)$. In the eigenvectors $\mathbf e_i$ of $B$, with eigenvalues $a_i$, the iteration decouples, each component has $\lambda_i=1-\beta a_i$ and coupling $g_i=\mathbf G\cdot\mathbf e_i$, and the force errors add. The characteristic equation holds with $k=k_0-\sum_i\kappa_i$ and $\kappa(H-1)$ replaced by $\sum_i\kappa_i(H_i-1)$, so

$$\gamma=-\frac hM\sum_i\frac{\kappa_i\operatorname{Im}H_i}{\sin\theta},\qquad r_i=(1-\beta a_i)^m,\qquad \kappa_i=\frac{g_i^2}{a_i}.$$

A four-mode case ($B$ tridiagonal with $2.2$ eV on the diagonal and $-0.8$ eV beside it, $\mathbf G=(1,-1,2,1)$ eV/Å, $\beta=0.4$ eV$^{-1}$, $m=3$, and $k_0$, $M$, $h$ as before) with the previous-step guess has $r_i=0.259,\ 0.032,\ -0.0005,\ -0.063$ and $\kappa_i=2.00,\ 0.73,\ 0.26,\ 0.93$ eV/Å$^2$. The formula gives $0.6377$ ps$^{-1}$ and the run $0.6380$ ps$^{-1}$. The softest mode has both the largest $r_i$ and the largest $\kappa_i$ and dominates, while the overshooting modes subtract.

**Q.** Where does the result stop being true?

**A.** First, at large amplitude. The slope of the map, $\partial q_{\rm out}/\partial\Delta=-2t^2/(\Delta^2+t^2)^{3/2}$, is even in $\Delta$, so $\lambda$ and $\kappa$ change at order $x^2$ and $\gamma$ acquires a relative correction of order amplitude squared. A heating run drives itself into this regime. With $\beta=0.75$, $\lambda=1-0.75\times2=-0.5$ and $r=-0.125$. For $K=1$ the formula gives $-0.859$ ps$^{-1}$, and a run started at $0.01$ Å gives $-0.858$ ps$^{-1}$; for $K=2$ both are $-0.0165$ ps$^{-1}$. The signs are reversed, as derived. Relative to the harmonic eigenvalue, the fitted $K=1$ rate deviates by $-0.08\%$, $-0.31\%$ and $-1.9\%$ for starts at $0.01$, $0.02$ and $0.05$ Å, and in the last run $|x|$ reaches $0.176$ Å within 3 ps. The fourfold growth between the first two is tested, for $K=2$ as well. For $K=1$ the sign follows from the local drag $\kappa\rho h$. Write the slope as $-(2/t)(1+\epsilon)$ with $\epsilon\approx-3\Delta^2/2t^2<0$. Then $\delta\lambda=-2\beta U\epsilon/t$ and $\delta\rho/\rho=m\,\delta\lambda/[\lambda(1-r)]$, which is $4\epsilon$ for $\beta=0.75$ and $-1.7\epsilon$ for $\beta=0.25$. Differentiating $q^*=q_{\rm out}(Uq^*-gx)$ gives $dq^*/dx=g/a$ with $a=U+t/[2(1+\epsilon)]$, so $\delta\kappa/\kappa=t\epsilon/2a=\epsilon/2$. The drag therefore changes by the fraction $4.5\epsilon<0$ in the heating runs, matching their negative deviations, and by $-1.2\epsilon>0$ for the $K=1$ run in the table, which exceeds its eigenvalue.

Second, the derivation needs a constant $r$. An SCF stopped at a threshold has a varying $m$, and accelerated mixers such as DIIS are not a fixed linear map, so neither the size nor the sign of $\gamma$ carries over directly. Third, a force corrected to first order in $\delta q$ removes the term $g\,\delta q$ on which the rate depends. Fourth, outside the stability range the error grows by itself and there is no steady response $H$. Last, at small $\theta$ the rate grows as $\omega^2$ for $K=2,3$ and as $\omega^4$ for $K=4$ and ASPC, so at equal $\kappa\rho/M$ a stiff vibration gains or loses energy faster than a soft one. Its amplitude goes as $e^{-\gamma t/2}$ during the run, so the height of its line in your spectrum is changed more.

## Table of computed values

```
t = 2.0 eV, U = 1.0 eV, g = 4.0 eV/A, k0 = 28.0 eV/A^2
M = 10.0 u, h = 1.0 fs, beta = 0.25, m = 3, amplitude = 0.05 A
1 eV/(A^2 u) = 9.648533e-03 1/fs^2
a = 2.000 eV, kappa = 8.000 eV/A^2, k = 20.000 eV/A^2
lambda = 0.5000, r = 0.1250, rho = 0.14286, lag tau = 0.14286 fs
omega = 0.13891 1/fs, period = 45.23 fs, theta = 0.13891 rad
theta^2 = 1.92971e-02, theta^4 = 3.7238e-04
E0 = k A^2/2 = 25.00 meV, E0/kB = 290.1 K
kappa h rho/M = 1.10269 1/ps
K=1: c = [1.0], stable for -1.0000 < r < 1.0000
  gamma [1/ps]: small-theta 1.1027e+00, formula 1.0992e+00
  gamma [1/ps]: eigenvalue 1.1000e+00, nonlinear run 1.1003e+00
  dE/dt at E0 = -2.7481e+01 meV/ps = -3.1890e+02 K/ps
K=2: c = [2.0, -1.0], stable for -0.3333 < r < 1.0000
  gamma [1/ps]: small-theta 2.1279e-02, formula 2.1372e-02
  gamma [1/ps]: eigenvalue 2.1349e-02, nonlinear run 2.1367e-02
  dE/dt at E0 = -5.3430e-01 meV/ps = -6.2002e+00 K/ps
K=3: c = [3.0, -3.0, 1.0], stable for -0.1429 < r < 0.5000
  gamma [1/ps]: small-theta -2.1279e-02, formula -2.0871e-02
  gamma [1/ps]: eigenvalue -2.0869e-02, nonlinear run -2.0913e-02
  dE/dt at E0 = 5.2177e-01 meV/ps = 6.0549e+00 K/ps
K=4: c = [4.0, -6.0, 4.0, -1.0], stable for -0.0667 < r < 0.2000
  gamma [1/ps]: small-theta -8.2123e-04, formula -8.1326e-04
  gamma [1/ps]: eigenvalue -8.1329e-04, nonlinear run -8.1460e-04
  dE/dt at E0 = 2.0331e-02 meV/ps = 2.3594e-01 K/ps
ASPC: c = [2.5, -2.0, 0.5], stable for -0.2000 < r < 1.0000
  gamma [1/ps]: small-theta 2.0531e-04, formula 2.0565e-04
  gamma [1/ps]: eigenvalue 2.0554e-04, nonlinear run 2.0584e-04
  dE/dt at E0 = -5.1414e-03 meV/ps = -5.9663e-02 K/ps
K=1, beta = 0.75, r = -0.1250: formula -8.5928e-01, run(0.01 A) -8.5831e-01 1/ps
  relative deviation at (0.01, 0.02, 0.05) A: -7.85e-04, -3.12e-03, -1.89e-02
  largest |x| in the 0.05 A run over 3 ps: 0.176 A
K=2, beta = 0.75, r = -0.1250: formula -1.6494e-02, run(0.01 A) -1.6504e-02 1/ps
  relative deviation at (0.01, 0.02, 0.05) A: -2.20e-04, -8.77e-04, -5.43e-03
  largest |x| in the 0.05 A run over 40 ps: 0.069 A
K=2, m = 6: r = 1.5625e-02, gamma = 2.3654e-03 1/ps
K=2, m = 10: r = 9.7656e-04, gamma = 1.4561e-04 1/ps
K=2 added mass: formula 0.01103 u, from eigenvalue 0.01095 u
fitted gamma: fixed guess 7.0e-08, time-reversible -1.1e-09 1/ps
retrace over 5 ps, miss: converged 6.1e-16 A, fixed guess 7.1e-16 A
retrace miss: time-reversible 1.7e-15 A, K=2 5.041e-03 A
K=2 round trip ln(E ratio): run -0.2134, -2 gamma t -0.2135
K=3 round trip ln(E ratio): run 0.2087, -2 gamma t 0.2087
four modes: r_i = [ 0.2594  0.0321 -0.0005 -0.0629]  kappa_i [eV/A^2] = [1.9976 0.7292 0.2564 0.9318]
four modes: formula 0.6377 1/ps, run 0.6380 1/ps
```
